# Do positive and negative oxide charges scatter channel electrons equally?

**Question**

I am modelling electron scattering in a silicon inversion layer by charges trapped in a high-k gate stack. My rate contains the squared matrix element of the screened potential, so the sign of the trapped charge drops out. If I place \(+e\) or \(-e\) at the same spot and keep the screening the same, must the electrons lose momentum equally fast? If not, which term is missing, and does it favour attraction or repulsion?

**Answer**

They need not. The squared matrix element is the first Born result, which is quadratic in the charge. The next term is cubic, so it changes sign with the charge. Which charge scatters more depends on the electron's wave number and on the shape of the potential.

**Cross section from phase shifts**

Take one isotropic parabolic band of mass \(m_*\) in two dimensions, elastic scattering, and a central potential \(V\). Write

\[
\frac{2m_*V(r)}{\hbar^2}=-Z\,w(r),\qquad w>0 ,
\]

so that \(Z=+1\) attracts electrons and \(Z=-1\) repels them. The profile \(w\) is held fixed when \(Z\) changes sign. For angular momentum \(m\) the radial equation is

\[
R''+\frac{R'}{r}+\left(k^2-\frac{m^2}{r^2}+Zw\right)R=0 .
\]

If \(w\) falls faster than \(1/r\), then far away \(R\propto J_m(kr)\cos\delta_m-Y_m(kr)\sin\delta_m\), which behaves as \(\cos(\varphi_m+\delta_m)/\sqrt r\) with \(\varphi_m=kr-m\pi/2-\pi/4\).

The incident wave is \(\sum_m i^mJ_m e^{im\theta}\). To leave its incoming part unchanged, the full wave carries a factor \(e^{i\delta_m}\) in each term. The difference is outgoing:

\[
e^{i\delta_m}\cos(\varphi_m+\delta_m)-\cos\varphi_m
=\tfrac12(e^{2i\delta_m}-1)e^{i\varphi_m}
=i\,e^{i\delta_m}\sin\delta_m\,e^{i\varphi_m}.
\]

With the Bessel prefactor \(\sqrt{2/(\pi kr)}\), the coefficient of \(e^{ikr}/\sqrt r\) is

\[
f(\theta)=\sqrt{\frac{2}{\pi k}}\,e^{i\pi/4}\sum_{m=-\infty}^{\infty}c_m e^{im\theta},
\qquad c_m=e^{i\delta_m}\sin\delta_m .
\]

Momentum loss is governed by \(\sigma=\int|f|^2(1-\cos\theta)\,d\theta\), which is a length in two dimensions. The angular integral keeps equal orders from the 1 and neighbouring orders from the cosine:

\[
\sigma=\frac4k\sum_m\left[\sin^2\delta_m-\sin\delta_m\sin\delta_{m+1}\cos(\delta_m-\delta_{m+1})\right].
\]

Replace \(\sum\sin^2\delta_m\) by \(\frac12\sum(\sin^2\delta_m+\sin^2\delta_{m+1})\) and use

\[
\sin^2 a+\sin^2 b-2\sin a\sin b\cos(a-b)=\sin^2(a-b).
\]

This gives \((2/k)\sum_m\sin^2(\delta_m-\delta_{m+1})\) over all \(m\). Since \(\delta_{-m}=\delta_m\), each term with \(m\ge0\) occurs twice:

\[
\sigma=\frac4k\sum_{m=0}^{\infty}\sin^2(\delta_m-\delta_{m+1}).
\]

**The odd term**

Let the phase grow with radius by writing \(R=A(r)F\), \(F=J_m\cos\delta-Y_m\sin\delta\), and require \(R'=AG\), \(G=J_m'\cos\delta-Y_m'\sin\delta\), where primes are derivatives in \(r\). The requirement and the radial equation become

\[
A'F-A\delta'(J_m\sin\delta+Y_m\cos\delta)=0,
\]
\[
A'G-A\delta'(J_m'\sin\delta+Y_m'\cos\delta)=-ZwAF .
\]

Multiply the second by \(F\), the first by \(G\), and subtract. \(A'\) cancels, and the terms with \(\delta'\) combine into the Wronskian \(J_mY_m'-J_m'Y_m=2/(\pi r)\). Hence

\[
\delta_m'=\frac{\pi}{2}Z\,r\,w\,(J_m\cos\delta_m-Y_m\sin\delta_m)^2,\qquad \delta_m(0)=0 .
\]

To first order, \(\delta_m(r)=Z\alpha_m(r)\) with \(\alpha_m(r)=\frac{\pi}{2}\int_0^r r'wJ_m^2\,dr'\). Putting this back, the bracket squared is \(J_m^2-2Z\alpha_mJ_mY_m+O(Z^2)\). Therefore \(\delta_m=Za_m+Z^2b_m+O(Z^3)\), where

\[
a_m=\frac{\pi}{2}\int_0^\infty r\,w\,J_m^2\,dr,
\]
\[
b_m=-\frac{\pi^2}{2}\int_0^\infty r\,w\,J_mY_m\left[\int_0^r r'w\,J_m^2\,dr'\right]dr .
\]

With \(\Delta a_m=a_m-a_{m+1}\) and \(\Delta b_m=b_m-b_{m+1}\),

\[
\sin^2(Z\Delta a_m+Z^2\Delta b_m+\dots)=Z^2\Delta a_m^2+2Z^3\Delta a_m\Delta b_m+O(Z^4),
\]

and so

\[
\sigma(Z)=Z^2S_2+Z^3S_3+O(Z^4),
\]
\[
S_2=\frac4k\sum_{m\ge0}\Delta a_m^2,\qquad
S_3=\frac8k\sum_{m\ge0}\Delta a_m\Delta b_m .
\]

The missing odd term is \(Z^3S_3\). It is an interference term: \(c_m=Za_m+Z^2(b_m+ia_m^2)+\dots\), and the real part \(b_m\) of the second Born contribution interferes with the real first one.

\(S_2\) is indeed your squared matrix element. Bessel's addition theorem gives \(\sum_mJ_m^2(kr)e^{im\theta}=J_0(qr)\) with \(q=2k\sin(\theta/2)\). Thus \(\sum_ma_me^{im\theta}=\hat w(q)/4\), where \(\hat w(q)=2\pi\int rwJ_0(qr)\,dr\), and the first Born \(|f|^2\) is \(Z^2\hat w(q)^2/(8\pi k)\).

**Why the sign is not universal**

At small \(k\), set \(J_0\to1\) and \(Y_0\to(2/\pi)[\ln(kr/2)+\gamma]\), with \(\gamma\) Euler's constant. Let \(M=\int_0^\infty rw\,dr\). Differentiating \(b_0\) with respect to \(\ln k\) leaves

\[
\frac{db_0}{d\ln k}\to-\pi\int_0^\infty rw\left[\int_0^r r'w\,dr'\right]dr=-\frac{\pi}{2}M^2 ,
\]

because the integrand is the derivative of half the squared inner integral. So \(b_0\) becomes positive as \(k\) falls, while \(a_0\to\pi M/2\) and the terms with \(m\ge1\) vanish. The s-wave phase grows in size for attraction and shrinks for repulsion, and \(S_3>0\). The expansion requires \(|b_0|\ll a_0\). At still smaller \(k\) the logarithm ruins it. For the unit-charge profile used below, attraction nevertheless keeps the larger s-wave cross section down to \(k=10^{-7}\) nm\(^{-1}\). This needs a weak potential: with the same profile four times stronger, repulsion scatters more from \(k=0.03\) down to \(10^{-7}\) nm\(^{-1}\).

At small \(k\), the positive part of \(b_0\) comes mainly from \(kr<0.89\), where \(J_0Y_0<0\). As \(k\) rises, this region shrinks towards the origin and its contribution falls quickly. The region \(0.89<kr<2.40\), where \(J_0Y_0>0\), contributes negatively and can then outweigh it, as it does in the example below. The sign of \(S_3\) is set by the differences \(\Delta b_m\), not by \(b_0\) alone: in that example \(S_3\) reverses at \(k=0.244\) nm\(^{-1}\), where \(b_0\) is still positive but already smaller than \(b_1\), and \(b_0\) itself reverses at \(k=0.267\) nm\(^{-1}\).

**An exception: the unscreened Coulomb potential**

Inequality is not a theorem for every potential. Let \(w=2\eta k/r\), \(\nu=m+\frac12\), \(\kappa=Z\eta k\) and \(u_m=\sqrt r\,R_m\). Then

\[
-u_m''+\left[\frac{\nu(\nu-1)}{r^2}-\frac{2\kappa}{r}\right]u_m=k^2u_m .
\]

With \(W=\nu/r-\kappa/\nu\), the operator on the left plus \(\kappa^2/\nu^2\) equals \((-d/dr-W)(d/dr-W)\). Reversing the factors changes \(\nu(\nu-1)\) to \(\nu(\nu+1)\), which is the equation for \(m+1\). Hence

\[
u_{m+1}\propto u_m'-\frac{\nu}{r}u_m+\frac{\kappa}{\nu}u_m .
\]

Near the origin \(u_m\propto r^\nu(1-\kappa r/\nu+\dots)\). The terms in \(r^{\nu-1}\) and \(r^\nu\) cancel, so the new solution is the regular one.

Far away \(u_m\propto\cos\Phi_m\), with \(\Phi_m=kr+Z\eta\ln(2kr)-m\pi/2-\pi/4+\delta_m\). The relation gives

\[
u_{m+1}\propto k\sin\Phi_m-\frac{\kappa}{\nu}\cos\Phi_m\propto\sin(\Phi_m-\chi_m),\qquad \tan\chi_m=\frac{Z\eta}{\nu}.
\]

But \(\cos\Phi_{m+1}=\sin(\Phi_m+\delta_{m+1}-\delta_m)\). Therefore

\[
\delta_m-\delta_{m+1}=\arctan\frac{Z\eta}{m+1/2}.
\]

The logarithm is common to all \(m\) and drops out. Changing the sign of \(Z\) reverses each difference, so \(\sigma\) is even. For \(|Z|=1\), the sum \(\sum_{m\ge0}[(m+\frac12)^2+\eta^2]^{-1}=\pi\tanh(\pi\eta)/(2\eta)\) gives

\[
\sigma=\frac{2\pi\eta}{k}\tanh(\pi\eta).
\]

It is even, yet equals its first Born value \(2\pi^2\eta^2/k\) only for small \(\eta\). Equal scattering by the two signs therefore does not show that first Born theory is accurate.

**A remote charge above a silicon channel**

Now put the charge a distance \(d\) from a thin electron sheet, in a uniform mean permittivity \(\bar\epsilon\). The bare energy has magnitude \(e^2e^{-qd}/(2\epsilon_0\bar\epsilon q)\). Linear Thomas–Fermi screening replaces \(q\) in the denominator by \(q+q_s\), where \(q_s=e^2D/(2\epsilon_0\bar\epsilon)\) and \(D=gm_*/(2\pi\hbar^2)\) is the density of states for spin-valley degeneracy \(g\). With \(a^*=4\pi\epsilon_0\bar\epsilon\hbar^2/(m_*e^2)\),

\[
\hat w(q)=\frac{4\pi e^{-qd}}{a^*(q+q_s)},\qquad q_s=\frac{g}{a^*}.
\]

Write \(1/(q+q_s)=\int_0^\infty e^{-(q+q_s)t}dt\) and use \(\int_0^\infty qe^{-qs}J_0(qr)\,dq=s/(r^2+s^2)^{3/2}\):

\[
w(r)=\frac{2}{a^*}\int_0^\infty e^{-q_st}\frac{d+t}{[r^2+(d+t)^2]^{3/2}}\,dt .
\]

I take \(m_*=0.19\,m_0\), \(g=4\), \(\bar\epsilon=7.8\) (the mean of Si and SiO\(_2\)) and \(d=2.5\) nm: a 1 nm interlayer plus a sheet depth of 1.5 nm. Then \(a^*=2.17\) nm and \(q_s=4/2.17=1.84\) nm\(^{-1}\). At an electron density \(n=5\times10^{12}\) cm\(^{-2}\) and low temperature, the scattering electrons have \(k_F=\sqrt{4\pi n/g}=0.396\) nm\(^{-1}\), or \(E_F=31.5\) meV. The potential is 11.6 meV at its centre.

The phases in radians are:

| \(m\) | \(\delta_m(+)\) | \(\delta_m(-)\) | \(a_m\) | \(b_m\) |
|---|---:|---:|---:|---:|
| 0 | 0.2241 | −0.2355 | 0.2308 | −0.0058 |
| 1 | 0.1156 | −0.1101 | 0.1128 | 0.0027 |
| 2 | 0.0541 | −0.0524 | 0.0533 | 0.0009 |

The sign of \(b_0\) has already reversed. The first pair contributes

\[
\frac{4}{0.3963}\sin^2(0.2241-0.1156)\approx0.12\ \text{nm}
\]

for attraction and \((4/0.3963)\sin^2(0.2355-0.1101)\approx0.16\) nm for repulsion. Adding the other pairs gives

\[
\sigma(+)=0.165\ \text{nm},\qquad \sigma(-)=0.199\ \text{nm},\qquad \frac{\sigma(+)}{\sigma(-)}=0.83 .
\]

First Born theory gives \(S_2=0.184\) nm for both. The cubic coefficient is \(S_3=-0.0178\) nm, whereas half the actual difference is \(-0.0171\) nm. The cubic term thus accounts for the odd part to about 4% of its value.

For independent charges of areal density \(N\), \(1/\tau=N(\hbar k/m_*)\sigma\), and therefore

\[
\mu=\frac{e\tau}{m_*}=\frac{e}{\hbar Nk\sigma}.
\]

For \(N=10^{12}\) cm\(^{-2}\), \(e/(\hbar N)=1519\) cm\(^2\)/(V s). Dividing by \(k_F\sigma\) gives about 23,200 cm\(^2\)/(V s) for attractive charges and 19,300 cm\(^2\)/(V s) for repulsive ones.

Changing the density while holding \(d\) and \(q_s\) fixed moves \(k_F\) through the reversal:

| \(n\) (cm\(^{-2}\)) | \(\sigma(+)/\sigma(-)\) |
|---|---:|
| \(5\times10^{11}\) | 1.73 |
| \(1\times10^{12}\) | 1.27 |
| \(2\times10^{12}\) | 0.98 |
| \(5\times10^{12}\) | 0.83 |
| \(1\times10^{13}\) | 0.84 |

\(S_3\) vanishes at \(n=1.9\times10^{12}\) cm\(^{-2}\). Since \(S_3\) scales as the cube of the strength of \(w\), its zero depends only on the shape of \(w\); for this \(q_s\) and \(d\) between 1.5 and 4 nm it lies at \(kd\approx0.6\). At this density \(E_F\), which is proportional to \(n\), is about 12 meV, so the central potential of 11.6 meV is no longer small against it. The crossing also depends on the screening model: with the Lindhard screening discussed below, the ratio at \(2\times10^{12}\) cm\(^{-2}\) is about 1.45 instead of 0.98, and the reversal moves up to between \(3\times10^{12}\) and \(4\times10^{12}\) cm\(^{-2}\). Linear screening of either kind is doubtful here and worse at lower densities, so the upper rows show what the fixed profile does and are not device predictions.

**How much survives in a gate stack?**

A nanometre-scale interlayer, a few nanometres of HfO\(_2\) and the densities used here are roughly typical. The mobilities are not: total room-temperature mobilities in such channels are roughly hundreds of cm\(^2\)/(V s). The model omits phonons, interface roughness and other defects, and its dielectric surroundings are simplified. Changing one assumption at a time, at \(n=5\times10^{12}\) cm\(^{-2}\), gives:

| Change | \(\sigma(+)\), nm | \(\sigma(-)\), nm | Ratio |
|---|---:|---:|---:|
| Friedel-adjusted screening | 0.165 | 0.200 | 0.82 |
| Lindhard screening | 0.174 | 0.191 | 0.91 |
| Finite layer thickness | 0.359 | 0.407 | 0.88 |
| Layered stack with metal gate | 0.025 | 0.026 | 0.95 |

The last row uses separate permittivities for Si, SiO\(_2\) and HfO\(_2\) (11.7, 3.9 and 20), with a metal gate beyond 2 nm of HfO\(_2\). It lowers the cross sections about sevenfold and shrinks the asymmetry from 17% to 5% of \(\sigma(-)\). The finite-thickness row spreads the electrons over a smooth distribution with the same mean depth and roughly doubles both cross sections. Repulsion remains stronger in each row, but the changes can add up. Finite thickness and Lindhard screening together give about 0.386 nm for both signs, with a ratio of 0.998, so the asymmetry almost vanishes. The sign in a complete model is therefore not settled here.

The Lindhard row shows how sensitive the second-order term is to the screening at large \(q\). Static zero-temperature Lindhard screening equals Thomas–Fermi screening for \(q\le2k_F\) and is weaker beyond. First Born scattering at the Fermi level uses only \(q\le2k_F\), so \(S_2\) is unchanged at 0.184 nm. (The real-space Lindhard values in the output, such as \(S_2=0.185\) nm and \(\sigma(-)=0.192\) nm, lie about 0.3% above the converged ones.) Yet \(S_3\) halves, from \(-0.018\) to \(-0.009\) nm, because the second-order term passes through intermediate states with larger momentum transfers. A potential adequate for the squared matrix element can therefore be inadequate for the charge asymmetry.

Holding \(w\) fixed also hides a second source of cubic terms. If the screening itself responds nonlinearly, \(w\) gains a part proportional to \(Z\), which alters the phases at order \(Z^2\). The Friedel row estimates this by adjusting \(q_s\) separately for each sign until \((g/\pi)\sum_m\delta_m=Z\), summed over all \(m\). The change is small, but the adjustment keeps the functional form of \(w\), so it does not bound the full nonlinear effect.

At 300 K, a thermal average with weaker long-wavelength screening gives a repulsive-to-attractive mobility ratio of 0.85, against 0.83 when cold. This still assumes one subband. A triangular-well estimate puts the next levels 64 and 69 meV higher, above the cold Fermi energy, but places about 38% of the electrons in higher subbands at 300 K. These levels depend on the depletion charge, which the estimate omits. A self-consistent Hartree calculation gives cold gaps of about 52 meV for a depletion charge of \(10^{12}\) cm\(^{-2}\), but only about 30 meV for \(10^{11}\) cm\(^{-2}\), just below the 31.5 meV Fermi energy of a single filled subband. In the second case higher subbands begin to fill even in the cold, and they hold about half the electrons at 300 K. The one-subband results at this density therefore need enough depletion charge, and the room-temperature ratio is only indicative.

For your model, the squared matrix element is the leading weak-potential term. To compare charge signs, compute \(\delta_m\) for both signs and recompute the screened profile for the actual stack. A fixed correction factor favouring one sign would fail even within this simple model, as the density scan shows. The main numerical output follows.

## Values computed for the example and the checks

```
masses m_t, m_l: 0.19, 0.916 m0; spin-valley degeneracy 4
permittivities Si, SiO2, HfO2, mean: 11.7, 3.9, 20.0, 7.80
interlayer 1.0 nm, sheet depth 1.5 nm, distance d 2.5 nm
electron density 5.00e+12, charge density 1.00e+12 cm^-2
effective Bohr radius 2.1724 nm, q_s 1.8413 1/nm
k_F 0.3963 1/nm, Fermi energy 31.50 meV
potential magnitude at r=0: 11.62 meV
m=0: delta(+) 0.22413, delta(-) -0.23549, a 0.23084, b -0.00584 rad
m=1: delta(+) 0.11555, delta(-) -0.11008, a 0.11283, b 0.00274 rad
m=2: delta(+) 0.05414, delta(-) -0.05241, a 0.05326, b 0.00086 rad
m=3: delta(+) 0.02871, delta(-) -0.02824, a 0.02847, b 0.00023 rad
S2 partial waves 0.18441, momentum-space Born 0.18441 nm
S3 formula -0.01782, from Z=+-0.05 phases -0.01781 nm
sigma attractive 0.16493, repulsive 0.19909 nm
half difference at unit charge -0.01708 nm
ratio sigma(+)/sigma(-) 0.8284
cold mobility: attractive 23243, repulsive 19254 cm^2/(V s)
density scan: n (cm^-2), k_F (1/nm), sigma+, sigma- (nm), ratio, S3/S2
  5.0e+11  0.1253  6.4241  3.7218  1.7261  0.3226
  1.0e+12  0.1772  2.5005  1.9764  1.2652  0.1323
  2.0e+12  0.2507  0.8526  0.8675  0.9828  -0.0088
  5.0e+12  0.3963  0.1649  0.1991  0.8284  -0.0966
  1.0e+13  0.5605  0.0416  0.0495  0.8405  -0.0877
S3 changes sign at k 0.2441 1/nm, n 1.896e+12 cm^-2
low-k slope db0/dln k: numerical -0.37453, formula -0.37304 rad
Coulomb eta=0.5: delta0-delta1 0.7841 (+), -0.7847 (-), limit 0.7854 rad
Coulomb k*sigma from sum, either sign: 2.88131 (dimensionless)
neglected effects: sigma+, sigma- (nm), ratio sigma+/sigma-
  Friedel-adjusted: 0.16455, 0.20047, 0.8208
  Lindhard: 0.17426, 0.19155, 0.9097
  finite thickness: 0.35898, 0.40748, 0.8810
  stack and gate: 0.02506, 0.02633, 0.9519
screening charge / impurity charge: 1.0015 (+), 0.9959 (-)
Friedel-adjusted q_s: 1.8441 (+), 1.8336 (-) 1/nm
Lindhard profile: S2 0.18499, S3 -0.00893 nm
at 300 K: kT 25.85 meV, thermal q_s 1.2968 1/nm
300 K mobility: attractive 51644, repulsive 43706 cm^2/(V s)
300 K mobility ratio repulsive/attractive: 0.8463
inversion field 0.387 MV/cm; HfO2 thickness 2.0 nm
next subbands above lowest: 69.3, 63.9 meV
fraction in higher subbands at 300 K: 0.385
k_F times mean free path: 240.3 (+), 199.1 (-)
```
